# When an intermediate facet appears on an etched convex ridge: a numerical check

```python
"""
Result under test: on a convex solid ridge with face normals n1, n2, a facet
n = a*n1 + b*n2 (a, b > 0) can appear only if R(n) > a*R1 + b*R2.
R is the etch rate along the inward normal. With several candidate facets,
n appears exactly when it passes this test for every bracketing pair.
In a concave groove the inequality is reversed.
Angles are measured in the plane normal to the ridge, from the (001) normal.
V(p) = R*sqrt(1+p^2) is the vertical etch speed of a surface of slope p.
Example rates are round model values in nm/min; lengths are in um.
"""
import numpy as np
from scipy import constants as const


def combination(left, middle, right):
    """Coefficients of the middle normal in terms of the outer normals."""
    matrix = np.array([[np.sin(left), np.sin(right)],
                       [np.cos(left), np.cos(right)]])
    return np.linalg.solve(matrix, [np.sin(middle), np.cos(middle)])


def threshold(angles, rates, i, j, k):
    a, b = combination(angles[i], angles[j], angles[k])
    return a * rates[i] + b * rates[k]


def width_speed(angles, rates, i, j, k):
    """Derived growth speed of facet j between facets i and k."""
    t1, t2 = angles[j] - angles[i], angles[k] - angles[j]
    excess = rates[j] - threshold(angles, rates, i, j, k)
    return excess * np.sin(t1 + t2) / (np.sin(t1) * np.sin(t2))


def clipped_length(angles, rates, j):
    """Length of facet j after unit time, by clipping its line directly."""
    low, high = -np.inf, np.inf
    for m in range(len(angles)):
        if m == j:
            continue
        slope = np.sin(angles[m] - angles[j])
        bound = (rates[j] * np.cos(angles[m] - angles[j]) - rates[m]) / slope
        if slope > 0:
            high = min(high, bound)
        else:
            low = max(low, bound)
    return max(0.0, high - low)


# Crystal geometry: all four normals lie in the zone of [1,-1,0].
names = ["001", "113", "112", "111"]
miller = np.array([[0, 0, 1], [1, 1, 3], [1, 1, 2], [1, 1, 1]], float)
unit = miller / np.linalg.norm(miller, axis=1)[:, None]
angles = np.arccos(unit[:, 2])
rates = np.array([1000.0, 1500.0, 900.0, 10.0])
slopes = -np.tan(angles)


def simulate(rate_set, shape, minutes, cells=2400, bevel=0.0):
    """Monotone Godunov solution of h_t = -V(h_x), lengths in um."""
    x = np.linspace(-15.0, 15.0, cells + 1)
    dx = x[1] - x[0]
    speed = np.asarray(rate_set) / 1000 / np.cos(angles)
    knots, values = slopes[::-1], speed[::-1]
    fastest = np.max(np.abs(np.diff(values) / np.diff(knots)))
    steps = int(np.ceil(minutes * fastest / (0.4 * dx)))
    dt = minutes / steps
    if shape == "ridge":
        h = np.minimum(0.0, slopes[3] * x)
        if bevel > 0:
            t1, t2 = angles[1], angles[3] - angles[1]
            depth = bevel / (1 / np.tan(t1) + 1 / np.tan(t2))
            h = np.minimum(h, slopes[1] * x - depth / np.cos(t1))
    else:
        h = np.maximum(0.0, slopes[3] * x)
    for _ in range(steps):
        s = np.diff(h) / dx
        s = np.concatenate(([s[0]], s, [s[-1]]))
        v = np.interp(s, knots, values)
        left, right = s[:-1], s[1:]
        low, high = np.minimum(left, right), np.maximum(left, right)
        vmin = np.minimum(v[:-1], v[1:])
        vmax = np.maximum(v[:-1], v[1:])
        for knot, value in zip(knots[1:-1], values[1:-1]):
            inside = (low < knot) & (knot < high)
            vmin = np.where(inside, np.minimum(vmin, value), vmin)
            vmax = np.where(inside, np.maximum(vmax, value), vmax)
        h = h - dt * np.where(left <= right, vmin, vmax)
    return x, h


def simulated_width(x, h, i, j, k):
    """Facet width between half-way slopes towards its two neighbours."""
    dx = x[1] - x[0]
    s = np.diff(h) / dx
    upper = 0.5 * (slopes[i] + slopes[j])
    lower = 0.5 * (slopes[j] + slopes[k])
    return np.sum((s < upper) & (s > lower)) * dx / np.cos(angles[j])


def length_near(x, h, j):
    """Length of surface whose slope is close to that of facet j."""
    dx = x[1] - x[0]
    s = np.diff(h) / dx
    return np.sum(np.abs(s - slopes[j]) < 0.1) * dx / np.cos(angles[j])


# Three-dimensional normals must give the same coefficients as the angles.
a113, b113 = combination(angles[0], angles[1], angles[3])
assert np.allclose(a113 * unit[0] + b113 * unit[3], unit[1], atol=1e-12)
t1, t2 = angles[1] - angles[0], angles[3] - angles[1]
assert np.isclose(a113, np.sin(t2) / np.sin(t1 + t2))
assert np.isclose(b113, np.sin(t1) / np.sin(t1 + t2))

# Random three-facet ridges: direct clipping against the width law.
rng = np.random.default_rng(4)
seen = {True: 0, False: 0}
for _ in range(1000):
    gaps = rng.uniform(0.15, 1.35, 2)
    test_angles = np.array([0, gaps[0], gaps.sum()])
    test_rates = rng.uniform(0.2, 2.5, 3)
    predicted = width_speed(test_angles, test_rates, 0, 1, 2)
    direct = clipped_length(test_angles, test_rates, 1)
    assert np.isclose(direct, max(0.0, predicted), rtol=1e-9, atol=1e-10)
    seen[bool(predicted > 0)] += 1
assert min(seen.values()) > 50

# Random fans: all-pairs rule, and insufficiency of the outer-pair test.
fan_tests = suppressed = visible = 0
for _ in range(500):
    gaps = rng.uniform(0.1, 0.5, 5)
    fan = np.concatenate(([0.0], np.cumsum(gaps)))
    fan_rates = rng.uniform(0.5, 2.0, 6)
    for j in range(1, 5):
        pairs = all(fan_rates[j] > threshold(fan, fan_rates, i, j, k)
                    for i in range(j) for k in range(j + 1, 6))
        present = clipped_length(fan, fan_rates, j) > 1e-10
        outer = fan_rates[j] > threshold(fan, fan_rates, 0, j, 5)
        assert present == pairs
        assert outer or not present
        fan_tests += 1
        visible += present
        suppressed += outer and not present
assert suppressed > 20 and visible > 20

# A smooth rate maximum high enough to pass the all-pairs test gives a
# curved edge, not a finite flat facet; a weaker one leaves the edge sharp.
smooth_lengths = []
for count in (41, 81, 161):
    dense = np.linspace(0, angles[3], count)
    dense_rates = 1 + np.sin(np.pi * dense / angles[3])
    smooth_lengths.append(clipped_length(dense, dense_rates, count // 2))
halving = smooth_lengths[2] / smooth_lengths[1]
assert abs(halving - 0.5) < 0.01
assert abs(smooth_lengths[1] / smooth_lengths[0] - 0.5) < 0.01

# Main ridge: dynamics from a sharp edge, without imposed survivors.
duration = 5.0
growth = width_speed(angles, rates, 0, 1, 3)
width = growth * duration / 1000
x, h = simulate(rates, "ridge", duration)
xc, hc = simulate(rates, "ridge", duration, cells=600)
sim_width = simulated_width(x, h, 0, 1, 3)
coarse_width = simulated_width(xc, hc, 0, 1, 3)


def planar_solution(position):
    vertical = rates / 1000 / np.cos(angles)
    return np.min(slopes[:, None] * position
                  - vertical[:, None] * duration, axis=0)


fine_error = np.max(np.abs(h - planar_solution(x)))
coarse_error = np.max(np.abs(hc - planar_solution(xc)))
# Numerical diffusion rounds corners by roughly the square root of the mesh.
assert fine_error < 0.08 and fine_error < 0.65 * coarse_error
assert abs(sim_width / width - 1) < 0.03
absent_112 = length_near(x, h, 2)
assert absent_112 < 0.2

# Edge motion and removed wall height, checked by plane intersections.
top_edge_speed = (rates[0] * np.cos(t1) - rates[1]) / np.sin(t1)
grid_slopes = np.diff(h) / (x[1] - x[0])
crossing = np.flatnonzero(grid_slopes < slopes[1] / 2)[0]
sim_top_edge = 0.5 * (x[crossing] + x[crossing + 1])
assert abs(sim_top_edge - top_edge_speed * duration / 1000) < 0.12
normals = np.column_stack((np.sin(angles), np.cos(angles)))
lower_edge = np.linalg.solve(normals[[1, 3]], -rates[[1, 3]])
wall_loss = growth * np.sin(t1)
assert np.isclose(wall_loss, -rates[0] - lower_edge[1])

# Rates on both sides of the threshold, with 112 kept slow.
low_rates = np.array([1000.0, 500.0, 300.0, 10.0])
near_rates = np.array([1000.0, 700.0, 300.0, 10.0])
xl, hl = simulate(low_rates, "ridge", duration)
low_length = length_near(xl, hl, 1)
assert low_length < 0.2
xn, hn = simulate(near_rates, "ridge", duration)
near_sim = simulated_width(xn, hn, 0, 1, 3)
near_width = width_speed(angles, near_rates, 0, 1, 3) * duration / 1000
assert abs(near_sim / near_width - 1) < 0.06

# Raising 112 above its local threshold must make it appear.
raised_rates = np.array([1000.0, 1500.0, 1200.0, 10.0])
xr, hr = simulate(raised_rates, "ridge", duration)
raised_sim = simulated_width(xr, hr, 1, 2, 3)
raised_width = width_speed(angles, raised_rates, 1, 2, 3) * duration / 1000
assert abs(raised_sim / raised_width - 1) < 0.05

# A lone bevel below its threshold must shrink on a ridge, if no other
# facet forms at its edges.
bevel_rates = np.array([1000.0, 400.0, 200.0, 10.0])
bevel_start, bevel_time = 6.0, 3.0
xb, hb = simulate(bevel_rates, "ridge", bevel_time, bevel=bevel_start)
bevel_sim = simulated_width(xb, hb, 0, 1, 3)
bevel_speed = width_speed(angles, bevel_rates, 0, 1, 3)
bevel_width = bevel_start + bevel_speed * bevel_time / 1000
assert abs(bevel_sim / bevel_width - 1) < 0.05

# A groove rejects the fast facet and accepts the slow one.
xg, hg = simulate(rates, "groove", duration)
groove_fast = length_near(xg, hg, 1)
assert groove_fast < 0.2
groove_rates = np.array([1000.0, 400.0, 400.0, 10.0])
xs, hs = simulate(groove_rates, "groove", duration)
groove_sim = simulated_width(xs, hs, 0, 1, 3)
groove_width = -width_speed(angles, groove_rates, 0, 1, 3) * duration / 1000
assert abs(groove_sim / groove_width - 1) < 0.05

# Size of neglected effects, from rough assumed inputs.
vicinal_angle, vicinal_excess = 5.0, 0.02
blunt_angles = np.array([angles[0], angles[1] - np.radians(vicinal_angle),
                         angles[1], angles[1] + np.radians(vicinal_angle),
                         angles[3]])
blunt_rates = np.array([rates[0], 0, rates[1], 0, rates[3]])
for i, j, k in ((0, 1, 2), (2, 3, 4)):
    blunt_rates[j] = (1 + vicinal_excess) * threshold(
        blunt_angles, blunt_rates, i, j, k)
blunt_growth = clipped_length(blunt_angles, blunt_rates, 2)
blunt_loss = 100 * (1 - blunt_growth / growth)

wall_tilt, step_rate = 1.0, 1000.0
tilted_rates = rates.copy()
tilted_rates[3] = (rates[3] * np.cos(np.radians(wall_tilt))
                   + step_rate * np.sin(np.radians(wall_tilt)))
tilt_change = 100 * (width_speed(angles, tilted_rates, 0, 1, 3) / growth - 1)

temperature, activation, activation_gap, warming = 353.0, 0.6, 0.05, 10.0
k_ev = const.k / const.e
common_drift = 100 * (np.exp(activation / k_ev
                     * (1 / temperature - 1 / (temperature + 1))) - 1)
warm_rates = rates.copy()
warm_rates[1] *= np.exp(activation_gap / k_ev
                        * (1 / temperature - 1 / (temperature + warming)))
warm_change = 100 * (width_speed(angles, warm_rates, 0, 1, 3) / growth - 1)

atom_density, hydroxide_per_atom = 5e28, 2
diffusivity, concentration, layer = 3e-9, 7.0, 100e-6
consumption = rates[1] * 1e-9 / 60 * atom_density * hydroxide_per_atom
supply = diffusivity * concentration * 1000 * const.N_A / layer
depletion = 100 * consumption / supply
surface_energy = 1.0
capillary_nm = (surface_energy / atom_density
                / (const.k * temperature) * 1e9)

top_width, mesa_height = 40.0, 20.0
top_life = top_width * 1000 / (2 * abs(top_edge_speed))
wall_life = mesa_height * 1000 / wall_loss

print("Model rates 001, 113, 112, 111 (nm/min):", *rates)
print(f"Angles 001-113, 113-111, 001-111 (deg): {np.degrees(t1):.2f}, "
      f"{np.degrees(t2):.2f}, {np.degrees(t1 + t2):.2f}")
print(f"Coefficients a, b for 113 (no unit): {a113:.4f}, {b113:.4f}")
a112, b112 = combination(angles[0], angles[2], angles[3])
print(f"Coefficients a, b for 112 (no unit): {a112:.4f}, {b112:.4f}")
c112, d112 = combination(angles[1], angles[2], angles[3])
print(f"112 from 113 and 111, coefficients: {c112:.4f}, {d112:.4f}")
print(f"Threshold for 113 between 001 and 111 (nm/min): "
      f"{threshold(angles, rates, 0, 1, 3):.1f}")
print(f"Threshold for 112 between 001 and 111 (nm/min): "
      f"{threshold(angles, rates, 0, 2, 3):.1f}")
print(f"Threshold for 112 between 113 and 111 (nm/min): "
      f"{threshold(angles, rates, 1, 2, 3):.1f}")
print(f"Threshold for 113 between 001 and 112 (nm/min): "
      f"{threshold(angles, rates, 0, 1, 2):.1f}")
print(f"Excess rate of 113 (nm/min): "
      f"{rates[1] - threshold(angles, rates, 0, 1, 3):.1f}")
print(f"Width growth speed of 113 (nm/min): {growth:.0f}")
print(f"Etch time (min): {duration:.1f}")
print(f"113 width, formula and simulation (um): {width:.2f}, {sim_width:.2f}")
print(f"Width shift, 600 to 2400 cells (um): {sim_width-coarse_width:.3f}")
print(f"Largest height error, 600 and 2400 cells (um): "
      f"{coarse_error:.3f}, {fine_error:.3f}")
print(f"Simulated length near 112 slope (um): {absent_112:.3f}")
print(f"Top-edge horizontal speed (nm/min): {top_edge_speed:.0f}")
print(f"Wall height loss speed (nm/min): {wall_loss:.0f}")
print(f"Mesa top width and height (um): {top_width:.1f}, {mesa_height:.1f}")
print(f"Time to consume top, wall (min): {top_life:.1f}, {wall_life:.1f}")
print(f"Ridge test, 113 and 112 rates (nm/min): {low_rates[1]:.0f}, "
      f"{low_rates[2]:.0f}; length near 113 (um): {low_length:.3f}")
print(f"Ridge test, 113 and 112 rates (nm/min): {near_rates[1]:.0f}, "
      f"{near_rates[2]:.0f}")
print(f"  113 width, formula and simulation (um): "
      f"{near_width:.2f}, {near_sim:.2f}")
print(f"Raised 112 rate (nm/min): {raised_rates[2]:.0f}; width, "
      f"formula and simulation (um): {raised_width:.2f}, {raised_sim:.2f}")
print(f"Bevel test, 113 and 112 rates (nm/min): {bevel_rates[1]:.0f}, "
      f"{bevel_rates[2]:.0f}")
print(f"  Start width (um), time (min), width speed (nm/min): "
      f"{bevel_start:.1f}, {bevel_time:.1f}, {bevel_speed:.0f}")
print(f"  Final width, formula and simulation (um): "
      f"{bevel_width:.2f}, {bevel_sim:.2f}")
print(f"Groove with main rates, length near 113 (um): {groove_fast:.3f}")
print(f"Groove test, 113 and 112 rates (nm/min): {groove_rates[1]:.0f}, "
      f"{groove_rates[2]:.0f}")
print(f"  113 width, formula and simulation (um): "
      f"{groove_width:.2f}, {groove_sim:.2f}")
print(f"Random fan candidates, visible, passed outer test but suppressed: "
      f"{fan_tests}, {visible}, {suppressed}")
print(f"Smooth-rate facet length ratio on halving spacing: {halving:.4f}")
print(f"Assumed vicinal offset (deg), rate excess (%): "
      f"{vicinal_angle:.1f}, {100*vicinal_excess:.1f}")
print(f"  Loss of flat 113 width by cusp blunting (%): {blunt_loss:.1f}")
print(f"Assumed wall tilt (deg), step rate (nm/min): "
      f"{wall_tilt:.1f}, {step_rate:.0f}")
print(f"  Tilted wall rate (nm/min), 113 width change at fixed angles (%): "
      f"{tilted_rates[3]:.1f}, {tilt_change:.2f}")
print(f"Assumed temperature (K), activation energy (eV): "
      f"{temperature:.0f}, {activation:.2f}")
print(f"  Common rate change for 1 K warming (%): {common_drift:.1f}")
print(f"Assumed extra 113 activation energy (eV), warming (K): "
      f"{activation_gap:.2f}, {warming:.0f}")
print(f"  113 width change from unequal activation (%): {warm_change:.1f}")
print(f"Assumed atom density (m^-3), hydroxide ions per atom: "
      f"{atom_density:.1e}, {hydroxide_per_atom}")
print(f"Assumed diffusivity (m^2/s), concentration (mol/L), layer (um): "
      f"{diffusivity:.1e}, {concentration:.1f}, {layer*1e6:.0f}")
print(f"  Hydroxide depletion at 113 rate (%): {depletion:.1f}")
print(f"Assumed surface energy (J/m^2): {surface_energy:.1f}; "
      f"capillary length (nm): {capillary_nm:.1f}")
print("all good")
```

It prints:

```
Model rates 001, 113, 112, 111 (nm/min): 1000.0 1500.0 900.0 10.0
Angles 001-113, 113-111, 001-111 (deg): 25.24, 29.50, 54.74
Coefficients a, b for 113 (no unit): 0.6030, 0.5222
Coefficients a, b for 112 (no unit): 0.4082, 0.7071
112 from 113 and 111, coefficients: 0.6770, 0.3536
Threshold for 113 between 001 and 111 (nm/min): 608.2
Threshold for 112 between 001 and 111 (nm/min): 415.3
Threshold for 112 between 113 and 111 (nm/min): 1019.0
Threshold for 113 between 001 and 112 (nm/min): 966.2
Excess rate of 113 (nm/min): 891.8
Width growth speed of 113 (nm/min): 3468
Etch time (min): 5.0
113 width, formula and simulation (um): 17.34, 17.33
Width shift, 600 to 2400 cells (um): 0.028
Largest height error, 600 and 2400 cells (um): 0.093, 0.047
Simulated length near 112 slope (um): 0.015
Top-edge horizontal speed (nm/min): -1396
Wall height loss speed (nm/min): 1479
Mesa top width and height (um): 40.0, 20.0
Time to consume top, wall (min): 14.3, 13.5
Ridge test, 113 and 112 rates (nm/min): 500, 300; length near 113 (um): 0.014
Ridge test, 113 and 112 rates (nm/min): 700, 300
  113 width, formula and simulation (um): 1.78, 1.80
Raised 112 rate (nm/min): 1200; width, formula and simulation (um): 7.68, 7.70
Bevel test, 113 and 112 rates (nm/min): 400, 200
  Start width (um), time (min), width speed (nm/min): 6.0, 3.0, -810
  Final width, formula and simulation (um): 3.57, 3.58
Groove with main rates, length near 113 (um): 0.000
Groove test, 113 and 112 rates (nm/min): 400, 400
  113 width, formula and simulation (um): 4.05, 4.06
Random fan candidates, visible, passed outer test but suppressed: 2000, 420, 164
Smooth-rate facet length ratio on halving spacing: 0.5000
Assumed vicinal offset (deg), rate excess (%): 5.0, 2.0
  Loss of flat 113 width by cusp blunting (%): 17.8
Assumed wall tilt (deg), step rate (nm/min): 1.0, 1000
  Tilted wall rate (nm/min), 113 width change at fixed angles (%): 27.5, -1.02
Assumed temperature (K), activation energy (eV): 353, 0.60
  Common rate change for 1 K warming (%): 5.7
Assumed extra 113 activation energy (eV), warming (K): 0.05, 10
  113 width change from unequal activation (%): 7.8
Assumed atom density (m^-3), hydroxide ions per atom: 5.0e+28, 2
Assumed diffusivity (m^2/s), concentration (mol/L), layer (um): 3.0e-09, 7.0, 100
  Hydroxide depletion at 113 rate (%): 2.0
Assumed surface energy (J/m^2): 1.0; capillary length (nm): 4.1
all good
```
